# Why abundant thermal negative ions rarely reach a floating wall: a program that tests the result

```python
"""Wall flux of thermal negative ions in an electronegative plasma.

Result under test: negative ions (density n_n, mass m_n, temperature T_n)
facing a retarding barrier of energy W reach the wall at the rate
    n_n * sqrt(T_n / (2 pi m_n)) * exp(-W / T_n),
and a floating wall guarantees a barrier of at least
    T_e * [1/2 + ln(M / (2 pi m_e)) / 2 - ln(1 + alpha / sqrt(gamma))],
with alpha = n_n / n_e, gamma = T_e / T_n, M the positive-ion mass.
Negative ions cross the barrier without collisions; positive ions are born at
rest. Gaussian (cgs) units; temperatures are energies.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_triangular
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

mp.mp.dps = 30
EV = const.e * 1e7                      # erg per eV
AMU = const.atomic_mass * 1e3           # g
M_E = const.m_e * 1e3                   # g

n_e, n_n = 1e10, 1e11                   # cm^-3
T_e, T_n = 1.0, 0.05                    # eV
M, m_n = 32 * AMU, 16 * AMU             # g
alpha, gamma = n_n / n_e, T_e / T_n
c_e = np.sqrt(T_e * EV / M)             # cm/s


def flux_formula(n, T, m, W):
    """Derived one-way wall flux; T and W in eV."""
    return n * np.sqrt(T * EV / (2 * np.pi * m)) * np.exp(-W / T)


def flux_quadrature(n, T, m, W):
    """Flux and mean normal arrival energy (eV) from the velocity integral."""
    vth = mp.sqrt(T * EV / m)
    vc = mp.sqrt(2 * W * EV / m)
    cuts = [vc + s * vth for s in (0, 0.5, 2, 10)]

    def integrand(v):
        return v * n * mp.exp(-(v / vth)**2 / 2) / (mp.sqrt(2 * mp.pi) * vth)

    total = mp.quad(integrand, cuts)
    energy = mp.quad(lambda v: integrand(v) * (m * v**2 / 2 / EV - W), cuts)
    return float(total), float(energy / total)


def trajectory_flux(height, power):
    """Follow ions up the barrier height*x**power, wall at x = 1.
    Units: T_n = m_n = n_n = 1. Returns flux and mean normal arrival energy."""
    dv, dt = 9.0 / 4000, 2.5e-4
    start = (np.arange(4000) + 0.5) * dv
    x, v = np.zeros_like(start), start.copy()
    arrived = np.zeros(start.size, dtype=bool)
    speed = np.zeros_like(start)
    for _ in range(8000):
        moving = ~arrived
        force = -height * power * x**(power - 1)
        half = v + 0.5 * dt * force
        x_new = x + dt * half
        v_new = half - 0.5 * dt * height * power * x_new**(power - 1)
        x = np.where(moving, x_new, x)
        v = np.where(moving, v_new, v)
        hit = moving & (x >= 1)
        speed[hit] = v[hit]
        arrived |= hit
    weight = start * np.exp(-start**2 / 2) / np.sqrt(2 * np.pi) * dv
    flux = weight[arrived].sum()
    return flux, (weight * speed**2 / 2)[arrived].sum() / flux


# Threshold, flux and arrival energy from trajectories, two barrier shapes
for power in (2, 4):
    flux, energy = trajectory_flux(4.0, power)
    assert abs(flux / (np.exp(-4.0) / np.sqrt(2 * np.pi)) - 1) < 0.01
    assert abs(energy - 1) < 0.02

# Density part way up the barrier, counting outgoing and returning ions
w_loc, w_wall = 1.0, 2.5


def density_integrand(v0):
    return (v0 * np.exp(-v0**2 / 2)
            / np.sqrt(2 * np.pi * (v0**2 - 2 * w_loc)))


v_loc, v_wall = np.sqrt(2 * w_loc), np.sqrt(2 * w_wall)
density = (2 * quad(density_integrand, v_loc, v_wall)[0]
           + quad(density_integrand, v_wall, 12)[0])
density_law = np.exp(-w_loc) * (1 + erf(np.sqrt(w_wall - w_loc))) / 2
assert abs(density / density_law - 1) < 1e-5
assert density < np.exp(-w_loc)


def ladder_flux(a, g, cells):
    """Positive-ion flux in units n_e*c_e. Ions are released at rest on a
    ladder of potentials so that each step is neutral, until that fails."""
    eta = np.linspace(0, 1.2, cells + 1)
    node = eta[1:, None]
    lower = np.sqrt(np.maximum(node - eta[None, :-1], 0))
    upper = np.sqrt(np.maximum(node - eta[None, 1:], 0))
    matrix = np.sqrt(2) * (lower - upper)
    target = np.exp(-eta[1:]) + a * np.exp(-g * eta[1:])
    rate = solve_triangular(matrix, target, lower=True)
    assert np.any(rate < 0)
    edge = int(np.argmax(rate < 0))
    return rate[:edge].sum() * (eta[1] - eta[0])


def floating_barrier(positive_flux, negative_density):
    """Barrier in eV at which the net current to the wall vanishes."""
    return brentq(lambda W: flux_formula(n_e, T_e, M_E, W)
                  + flux_formula(negative_density, T_n, m_n, W)
                  - positive_flux, 0, 30, xtol=1e-12)


def barrier_bound(a, g):
    return T_e * (0.5 + 0.5 * np.log(M / (2 * np.pi * M_E))
                  - np.log(1 + a / np.sqrt(g)))


# Upper bound on positive-ion flux and lower bound on the floating barrier
for a in (0.0, 1.0, 10.0):
    model = ladder_flux(a, gamma, 2000)
    limit = np.exp(-0.5) * (1 + a / np.sqrt(gamma))
    assert 0.5 * limit < model < limit
    assert floating_barrier(model * n_e * c_e, a * n_e) > barrier_bound(a, gamma)
ladder = ladder_flux(alpha, gamma, 2000)
assert abs(ladder_flux(alpha, gamma, 1000) / ladder - 1) < 0.01

# Closed-form barrier against numerical maximization and root finding
peak_e = -minimize_scalar(lambda x: -np.sqrt(2 * x) * np.exp(-x),
                          bounds=(0, 3), method="bounded").fun
peak_n = -minimize_scalar(lambda x: -np.sqrt(2 * x) * np.exp(-gamma * x),
                          bounds=(0, 3 / gamma), method="bounded").fun
max_positive = n_e * c_e * (peak_e + alpha * peak_n)
W_low = barrier_bound(alpha, gamma)
W_root = brentq(lambda W: flux_formula(n_e, T_e, M_E, W) - max_positive, 0, 30)
assert abs(W_root - W_low) < 1e-5

# Flux, arrival energy and power-law suppression at the actual parameters
free_flux, _ = flux_quadrature(n_n, T_n, m_n, 0.0)
low_flux, normal_energy = flux_quadrature(n_n, T_n, m_n, W_low)
assert abs(free_flux / flux_formula(n_n, T_n, m_n, 0.0) - 1) < 1e-8
assert abs(low_flux / flux_formula(n_n, T_n, m_n, W_low) - 1) < 1e-8
base = (1 + alpha / np.sqrt(gamma)) * np.sqrt(2 * np.pi * M_E / (np.e * M))
assert abs(low_flux / free_flux / base**gamma - 1) < 1e-8
transverse = T_n * (quad(lambda r: r**3 / 2 * np.exp(-r**2 / 2), 0, 12)[0]
                    / quad(lambda r: r * np.exp(-r**2 / 2), 0, 12)[0])
arrival_energy = normal_energy + transverse
assert abs(arrival_energy / (2 * T_n) - 1) < 1e-6

# Ratio alpha at which the guaranteed barrier vanishes
alpha_star = np.sqrt(gamma) * (np.sqrt(np.e * M / (2 * np.pi * M_E)) - 1)
assert abs(n_e * c_e * (peak_e + alpha_star * peak_n)
           / flux_formula(n_e, T_e, M_E, 0.0) - 1) < 1e-5

# Floating barrier of the ladder model, safety margin, and hot fraction
W_model = floating_barrier(ladder * n_e * c_e, n_n)
model_flux, _ = flux_quadrature(n_n, T_n, m_n, W_model)
assert model_flux < low_flux
W_margin = brentq(lambda W: flux_formula(n_e, T_e, M_E, W)
                  - 2 * max_positive, 0, 30)
margin_flux, _ = flux_quadrature(n_n, T_n, m_n, W_margin)
hot_fraction, T_hot = 1e-3, 0.5
hot_flux, _ = flux_quadrature(hot_fraction * n_n, T_hot, m_n, W_low)
assert abs(hot_flux / flux_formula(hot_fraction * n_n, T_hot, m_n, W_low)
           - 1) < 1e-8
assert hot_flux > low_flux

print(f"electron density n_e = {n_e:.1e} cm^-3")
print(f"negative-ion density n_n = {n_n:.1e} cm^-3")
print(f"electron temperature T_e = {T_e:.2f} eV")
print(f"negative-ion temperature T_n = {T_n:.2f} eV")
print(f"positive-ion mass M = {M / AMU:.0f} u")
print(f"negative-ion mass m_n = {m_n / AMU:.0f} u")
print(f"density ratio alpha = {alpha:.1f}")
print(f"temperature ratio gamma = {gamma:.1f}")
print(f"mass ratio M/m_e = {M / M_E:.0f}")
print(f"speed c_e = {c_e:.3e} cm/s")
print(f"mean negative-ion speed = {4 * free_flux / n_n:.3e} cm/s")
print(f"barrier-free negative-ion flux = {free_flux:.3e} cm^-2 s^-1")
print(f"barrier-free electron flux = "
      f"{flux_formula(n_e, T_e, M_E, 0.0):.3e} cm^-2 s^-1")
print(f"upper bound, positive-ion flux = {max_positive:.3e} cm^-2 s^-1")
print(f"guaranteed barrier W_low = {W_low:.3f} eV")
print(f"W_low / T_n = {W_low / T_n:.2f}")
print(f"base of the power law = {base:.5f}")
print(f"suppression at W_low = {low_flux / free_flux:.2e}")
print(f"negative-ion flux at W_low = {low_flux:.2e} cm^-2 s^-1")
print(f"waiting time per ion on 1 cm^2 at W_low = {1 / low_flux:.2e} s")
print(f"mean arrival energy = {arrival_energy:.3f} eV")
print(f"ladder model: positive-ion flux = {ladder * n_e * c_e:.2e} cm^-2 s^-1")
print(f"ladder model: floating barrier = {W_model:.2f} eV")
print(f"ladder model: negative-ion flux = {model_flux:.1e} cm^-2 s^-1")
print(f"doubled positive-flux bound: barrier = {W_margin:.3f} eV")
print(f"doubled positive-flux bound: flux = {margin_flux:.2e} cm^-2 s^-1")
print(f"guarantee ends at alpha_star = {alpha_star:.0f}")
print(f"hot fraction = {hot_fraction:.3f}, temperature = {T_hot:.2f} eV")
print(f"hot-fraction flux at W_low = {hot_flux:.2e} cm^-2 s^-1")
print(f"hot flux / barrier-free flux = {hot_flux / free_flux:.2e}")
for W in (0.05, 0.1, 0.5, 1.0, 2.0, 3.0):
    table_flux, _ = flux_quadrature(n_n, T_n, m_n, W)
    print(f"W = {W:.2f} eV: suppression {table_flux / free_flux:.2e}, "
          f"flux {table_flux:.2e} cm^-2 s^-1")
print("verified")
```

Printed output:

```
electron density n_e = 1.0e+10 cm^-3
negative-ion density n_n = 1.0e+11 cm^-3
electron temperature T_e = 1.00 eV
negative-ion temperature T_n = 0.05 eV
positive-ion mass M = 32 u
negative-ion mass m_n = 16 u
density ratio alpha = 10.0
temperature ratio gamma = 20.0
mass ratio M/m_e = 58332
speed c_e = 1.736e+05 cm/s
mean negative-ion speed = 8.762e+04 cm/s
barrier-free negative-ion flux = 2.191e+15 cm^-2 s^-1
barrier-free electron flux = 1.673e+17 cm^-2 s^-1
upper bound, positive-ion flux = 3.408e+15 cm^-2 s^-1
guaranteed barrier W_low = 3.894 eV
W_low / T_n = 77.87
base of the power law = 0.02037
suppression at W_low = 1.51e-34
negative-ion flux at W_low = 3.32e-19 cm^-2 s^-1
waiting time per ion on 1 cm^2 at W_low = 3.02e+18 s
mean arrival energy = 0.100 eV
ladder model: positive-ion flux = 2.21e+15 cm^-2 s^-1
ladder model: floating barrier = 4.33 eV
ladder model: negative-ion flux = 5.6e-23 cm^-2 s^-1
doubled positive-flux bound: barrier = 3.201 eV
doubled positive-flux bound: flux = 3.48e-13 cm^-2 s^-1
guarantee ends at alpha_star = 706
hot fraction = 0.001, temperature = 0.50 eV
hot-fraction flux at W_low = 2.87e+09 cm^-2 s^-1
hot flux / barrier-free flux = 1.31e-06
W = 0.05 eV: suppression 3.68e-01, flux 8.06e+14 cm^-2 s^-1
W = 0.10 eV: suppression 1.35e-01, flux 2.96e+14 cm^-2 s^-1
W = 0.50 eV: suppression 4.54e-05, flux 9.95e+10 cm^-2 s^-1
W = 1.00 eV: suppression 2.06e-09, flux 4.52e+06 cm^-2 s^-1
W = 2.00 eV: suppression 4.25e-18, flux 9.31e-03 cm^-2 s^-1
W = 3.00 eV: suppression 8.76e-27, flux 1.92e-11 cm^-2 s^-1
verified
```
